# Low-field third-derivative electroreflectance: amplitude, width and Schottky-contact diagnostics

## Result

Let light of photon energy \(E\) excite electrons across a parabolic gap \(E_g\) in \(D\) dimensions. Let \(\Gamma\) be the broadening, \(F\) a static uniform field, and \(z=E-E_g+i\Gamma\). For weak fields the dielectric function and the reflectance change by

\[
\Delta\varepsilon=\frac{\Omega^3}{3}\frac{\partial^3\varepsilon}{\partial E^3},\qquad
\frac{\Delta R}{R}\propto F^2\,\mathrm{Re}\!\left[e^{i\varphi}z^{-n}\right],\qquad n=4-\frac D2,
\]

\[
\Omega^3=\sum_i\frac{F_i^2}{8\mu_i},
\]

in Hartree atomic units, with \(\mu_i\) the reduced masses. The amplitude scales as \(F^2\Gamma^{-n}\) and the spectral width as \(\Gamma\).

This holds to leading order in \((\Omega/\Gamma)^3\), for a broadening that does not itself depend on field. The width does acquire field corrections, of relative order \((\Omega/\Gamma)^3\propto F^2\), and in three dimensions the field sets it in the opposite limit \(\Omega\gg\Gamma\).

## Response of accelerated pairs

Assume independent electrons and holes, a constant dipole matrix element \(d\), and keep the resonant term. The static field moves the pair momentum at the rate \(\dot{\mathbf k}=-\mathbf F\). For light \(\mathcal E e^{-iEt}\) the interband coherence obeys

\[
i\dot p=\left[E_{cv}(\mathbf k(t))-i\Gamma\right]p-d\,\mathcal E e^{-iEt}.
\]

Its solution, with \(\tau\) the time since the light acted, is

\[
p(t)=i d\,\mathcal E e^{-iEt}\int_0^\infty d\tau\,e^{i(E+i\Gamma)\tau}
\exp\!\left[-i\int_{t-\tau}^{t}E_{cv}(\mathbf k(s))\,ds\right].
\]

The polarization sums \(p\) over momentum. At each \(\tau\) we may shift the summation variable to the momentum at the middle of the interval. Apart from a constant factor and a smooth background, \(\varepsilon\) is then

\[
L=i\int_0^\infty d\tau\,e^{i(E+i\Gamma)\tau}\int\frac{d^Dk}{(2\pi)^D}
\exp\!\left[-i\int_{-\tau/2}^{\tau/2}E_{cv}(\mathbf k-\mathbf Fs)\,ds\right].
\]

Insert \(E_{cv}=E_g+\sum_i k_i^2/(2\mu_i)\). The cross term \(-2k_iF_is\) is odd in \(s\) and integrates to zero. Since \(\int_{-\tau/2}^{\tau/2}s^2ds=\tau^3/12\),

\[
\int_{-\tau/2}^{\tau/2}\frac{(k_i-F_is)^2}{2\mu_i}ds
=\frac{k_i^2\tau}{2\mu_i}+\frac{F_i^2\tau^3}{24\mu_i}.
\]

The field terms add to \(\Omega^3\tau^3/3\). Each momentum integral is Gaussian:

\[
\int\frac{dk}{2\pi}e^{-ik^2\tau/2\mu}=\left(\frac{\mu}{2\pi i\tau}\right)^{1/2}.
\]

For equal masses, therefore,

\[
L=i\int_0^\infty d\tau\left(\frac{\mu}{2\pi i\tau}\right)^{D/2}e^{iz\tau}e^{-i\Omega^3\tau^3/3}.
\]

Unequal positive masses replace \(\mu^{D/2}\) by \(\prod_i\mu_i^{1/2}\). For \(D=2,3\) the zero-field integral diverges at small \(\tau\), which reflects the unlimited parabolic band. That part is smooth in energy and cancels from field-induced differences.

## Third derivative

Broadening cuts the integral off at \(\tau\sim1/\Gamma\). If \(\Omega\ll\Gamma\), the field phase is small over that time, and

\[
e^{-i\Omega^3\tau^3/3}-1\simeq-\frac{i\Omega^3\tau^3}{3}.
\]

Differentiating \(e^{iz\tau}\) three times with respect to \(E\) gives \((i\tau)^3e^{iz\tau}=-i\tau^3e^{iz\tau}\), the same factor. Hence

\[
\Delta L=\frac{\Omega^3}{3}L'''.
\]

The derivative follows from the zero-field integral. Its prefactors combine as \(i\cdot i^3=1\), so

\[
L'''=\left(\frac{\mu}{2\pi i}\right)^{D/2}\int_0^\infty\tau^{3-D/2}e^{iz\tau}d\tau
=\left(\frac{\mu}{2\pi i}\right)^{D/2}\mathcal G(n)(-iz)^{-n},
\]

where \(\mathcal G\) is the gamma function. The exponent \(n\) is \(5/2\), \(3\) and \(7/2\) for \(D=3,2,1\).

Physically, the field displaces the momentum during the coherence time, and the phase it adds is even in \(F\). This gives the square law. The decay of coherence, \(e^{-\Gamma\tau}\), limits the times that contribute and so fixes the energy resolution.

The law was tested against responses computed without it: lattice Green functions for \(D=1,2\) and Airy functions for \(D=3\). At \(\Omega/\Gamma\approx0.05\) the largest deviations, relative to the peak signal, were 0.0013, 0.0008 and 0.0008. In three dimensions, doubling the field at fixed \(\Gamma\) gave amplitude \(\propto F^{2.000}\) and extremum separation \(\propto F^{-0.002}\). Doubling \(\Gamma\) at fixed field gave \(\Gamma^{-2.500}\) and \(\Gamma^{1.001}\).

## How weak the field must be

For real \(y\), \(|e^{-iy}-1+iy|\le y^2/2\). With \(y=\Omega^3\tau^3/3\), the neglected part of \(\Delta L\) is at most

\[
\left(\frac{\mu}{2\pi}\right)^{D/2}\frac{\Omega^6}{18}\int_0^\infty\tau^{6-D/2}e^{-\Gamma\tau}d\tau
=\left(\frac{\mu}{2\pi}\right)^{D/2}\frac{\Omega^6}{18}\frac{\mathcal G(n+3)}{\Gamma^{n+3}}.
\]

The first term peaks in modulus at \(E=E_g\), with the value

\[
\left(\frac{\mu}{2\pi}\right)^{D/2}\frac{\Omega^3}{3}\frac{\mathcal G(n)}{\Gamma^n}.
\]

Dividing, and using \(\mathcal G(n+3)=n(n+1)(n+2)\mathcal G(n)\),

\[
\frac{|\text{remainder}|}{\text{peak of first term}}\le
\frac{n(n+1)(n+2)}6\left(\frac{\Omega}{\Gamma}\right)^3 .
\]

The coefficient is 6.56 for \(D=3\) and 10 for \(D=2\), so \(\Omega<\Gamma\) alone does not guarantee a small remainder. For \(D=3\) and \(\Omega/\Gamma=0.15\) the computed remainder is 0.02195, just below the bound 0.02215.

In the opposite limit, substitute \(\tau=s/\Omega\) in the difference of the full and zero-field integrals. For \(D=3\) and \(\Gamma/\Omega\to0\), its shape depends on \((E-E_g)/\Omega\) alone, so widths grow as \(\Omega\propto F^{2/3}\). For \(D=1,2\) the zero-field response diverges at the gap as \(\Gamma\to0\), and the difference keeps a peak there whose width still depends on \(\Gamma\). The separation of the main extrema is nevertheless set by the field; for \(D=2\) it is about \(1.3\,\Omega\) in the real part for \(\Gamma/\Omega\) between 0.1 and 0.01. Between \(\Omega/\Gamma=200\) and 400 the exponent computed for \(D=3\) is 0.655, still slightly below \(2/3\).

## What fixes the width

Write \(z=\Gamma(\cot\theta+i)=\Gamma e^{i\theta}/\sin\theta\), with \(0<\theta<\pi\). Then

\[
\mathrm{Re}[e^{i\varphi}z^{-n}]=\Gamma^{-n}\sin^n\theta\cos(\varphi-n\theta).
\]

Its energy derivative is \(-n\,\mathrm{Re}[e^{i\varphi}z^{-n-1}]\), which vanishes when

\[
\varphi-(n+1)\theta=\frac\pi2+m\pi ,\qquad m\ \text{integer}.
\]

At such a point \(\cos(\varphi-n\theta)=-(-1)^m\sin\theta\). The extrema therefore alternate in sign and have magnitude \(\Gamma^{-n}\sin^{n+1}\theta\). The two strongest are those nearest \(\theta=\pi/2\). They are neighbours, a distance \(\delta=\pi/(n+1)\) apart in angle. Write \(\theta_a+\theta_b=\pi+2\eta\), where \(|\eta|\le\delta/2\). Their energy separation is

\[
\Delta E=\Gamma(\cot\theta_a-\cot\theta_b)
=\frac{\Gamma\sin\delta}{\sin\theta_a\sin\theta_b}
=\frac{2\Gamma\sin\delta}{\cos\delta+\cos2\eta}.
\]

The limits \(\eta=0\) and \(|\eta|=\delta/2\) give

\[
2\tan\frac{\pi}{2(n+1)}\le\frac{\Delta E}{\Gamma}\le\tan\frac{\pi}{n+1}.
\]

For \(n=3\) the range is 0.828 to 1.000, and for \(n=5/2\) it is 0.963 to 1.254. The optical phase moves the separation within this range; the field does not enter at this order.

A measure independent of phase is the modulus \(|z|^{-n}\). It falls to half its peak when \(1+(E-E_g)^2/\Gamma^2=2^{2/n}\), so its full width at half maximum is \(2\Gamma\sqrt{2^{2/n}-1}\), or \(1.72\,\Gamma\) for \(D=3\).

## First field correction to the width

For \(D=2\), \(L'''\propto z^{-3}\). The next term of the expansion is \(\tfrac12(\Omega^3/3)^2L^{(6)}\). Since \((z^{-3})'''=-60z^{-6}\), the signal becomes

\[
\Delta L\propto z^{-3}-10\,\Omega^3z^{-6}.
\]

Its derivative is proportional to \(z^{-4}(1-20\,\Omega^3z^{-3})\). Put \(\rho=(\Omega/\Gamma)^3\) and \(z^{-3}=\Gamma^{-3}\sin^3\theta\,e^{-3i\theta}\). To first order the bracket adds the phase \(20\rho\sin^3\theta\sin3\theta\). The extremum condition contains \(-4\theta\), so \(\theta\) rises by a quarter of this phase. Because \(d(\cot\theta)=-d\theta/\sin^2\theta\), the extremum moves in energy by

\[
\delta E=-5\rho\,\Gamma\sin\theta\sin3\theta .
\]

The correction is proportional to \(F^2\), and its sign depends on the optical phase through \(\theta\).

## From dielectric function to reflectance

Since \(R=|r|^2\), a small change gives \(\Delta R/R=2\,\mathrm{Re}(\Delta r/r)=\mathrm{Re}[C\Delta\varepsilon]\). For air (index 1), a metal film (index \(n_1\), thickness \(d_f\)) and a semiconductor (index \(n_2=\sqrt\varepsilon\)), normal incidence gives

\[
r=\frac{r_{01}+r_{12}P}{1+r_{01}r_{12}P},\qquad P=e^{2ik_0n_1d_f},
\]

\[
r_{01}=\frac{1-n_1}{1+n_1},\qquad r_{12}=\frac{n_1-n_2}{n_1+n_2},
\]

where \(k_0\) is the vacuum wavenumber. The quotient rule gives \(dr/dr_{12}=P(1-r_{01}^2)/(1+r_{01}r_{12}P)^2\). Also \(dr_{12}/dn_2=-2n_1/(n_1+n_2)^2\) and \(dn_2/d\varepsilon=1/(2n_2)\). Hence

\[
C=-\frac2r\,\frac{P(1-r_{01}^2)}{(1+r_{01}r_{12}P)^2}\,\frac{n_1}{n_2(n_1+n_2)^2}.
\]

Across one narrow resonance \(C\) is taken as constant, which requires \(\varepsilon\) itself to change little there. It then rescales and rotates the signal.

In a depletion layer the field falls with depth \(y\) as \(F_s(1-y/W)\). Light scattered at \(y\) has travelled in and out, so it carries \(e^{2iqy}\), with \(q=k_0n_2\). The weight \(-2iqe^{2iqy}\) integrates to one, as a uniform change requires. With \(a=-2iqW\) and \(u=y/W\), the surface value of \(\Delta\varepsilon\) is multiplied by

\[
w=a\int_0^1e^{-au}(1-u)^2du=1-2\int_0^1e^{-au}(1-u)du
\]
\[
=1-\frac2a+\frac{2(1-e^{-a})}{a^2},
\]

after two integrations by parts. This assumes that \(\Delta\varepsilon\) follows the local field. A slow dependence of \(w\) on bias, through \(W\), remains.

## Field at a Schottky contact

From here on ordinary units are used, with \(q_e\) the elementary charge. In an n-type semiconductor of doping \(N\) and static permittivity \(\epsilon_s\), the band bending \(\psi\), in volts, obeys

\[
\psi''=\frac{q_eN}{\epsilon_s}\left(1-e^{-q_e\psi/kT}\right).
\]

Multiply by \(2\psi'\) and integrate from the neutral bulk to the contact, where \(\psi=V_{bi}-V\). Dropping the exponentially small term gives

\[
F_s^2=\frac{2q_eN}{\epsilon_s}\left(V_{bi}-V-\frac{kT}{q_e}\right).
\]

The leading-order signal, measured relative to flat bands, is therefore nearly linear in bias and extrapolates to zero at \(V_{bi}-kT/q_e\). Modulation between two fields gives \(F_1^2-F_2^2\). For a bias step \(\delta V\) this is \(2q_eN\delta V/\epsilon_s\) in magnitude, independent of the dc bias as long as the band bending stays several times \(kT/q_e\) throughout the step. Closer to flat bands the dropped exponential matters and the difference is smaller. A small-step signal thus measures doping, provided the optical factors, the mass and \(\Gamma\) are known; finding \(V_{bi}\) needs the flat-band reference.

## Example: the \(E_1\) transition of GaAs

The rough parameters are \(E_1=2.9\) eV, \(\Gamma=50\) meV, \(\mu=0.055\,m_e\), \(N=10^{16}\ \mathrm{cm^{-3}}\), \(V_{bi}=0.75\) V, static relative permittivity 12.9 and 300 K. The film is 5 nm of a gold-like metal with permittivity \(-1+6i\); the semiconductor has \(17+17i\). The measured permittivity of GaAs changes quickly here, from roughly \(22.6+17.4i\) at 2.9 eV to a value near \(17+17i\) at 3.0 eV. The former value lowers the zero-bias amplitude found below by about 19% and leaves the separation almost unchanged.

The transition extends along the \(\langle111\rangle\) axes. It is treated as two-dimensional, which assumes that the gap varies along each axis by much less than \(\Gamma\): \(\varepsilon=\text{const}-A\ln z\), with \(A=5\). A field along [001] has two thirds of its square transverse to each axis.

At zero bias \(V_{bi}-kT/q_e=0.724\) V, which gives \(F_s=45.1\) kV/cm and \(W=321\) nm. With \(\hbar^2/m_e=0.0762\ \mathrm{eV\,nm^2}\),

\[
\Omega^3=\frac23\,\frac{(4.51\times10^{-3})^2(0.0762)}{8(0.055)}\ \mathrm{eV^3}
=2.35\times10^{-6}\ \mathrm{eV^3}.
\]

Thus \(\Omega=13.3\) meV, \(\rho=0.0188\), and the remainder bound is 0.188 of the peak.

Because \((\ln z)'''=2/z^3\), the signal is \(\mathrm{Re}[-\tfrac23AC w\,\Omega^3z^{-3}]\). Here \(|C|=0.01439\) with phase \(-66.4^\circ\), and \(|w|=0.984\) with phase \(-2.3^\circ\). The total phase is \(180^\circ-66.4^\circ-2.3^\circ=111.3^\circ\). The strongest extrema lie at \(\theta=50.3^\circ\) and \(95.3^\circ\), where \(\sin^4\theta\) is 0.350 and 0.983. The peak-to-peak amplitude is

\[
\tfrac23(5)(0.01439)(0.984)(0.0188)(1.333)=1.18\times10^{-3},
\]

and the separation is \(50(0.829+0.093)=46.1\) meV.

The full column below keeps the field phase unexpanded and includes the depth profile. Both columns hold \(C\) constant.

| Bias (V) | \(F_s\) (kV/cm) | Amplitude \(10^{-3}\), full / law | Separation (meV), full / law |
|---:|---:|---:|---:|
| 0.4 | 30.2 | 0.522 / 0.523 | 43.6 / 46.3 |
| 0.0 | 45.1 | 1.191 / 1.181 | 42.8 / 46.1 |
| −1.0 | 69.5 | 2.861 / 2.834 | 46.0 / 46.0 |

At fixed \(\Gamma\), the field grows by 2.3 and the amplitude by 5.5, close to the square 5.3. The separation stays within 8% of the law. At 0.4 V the first field correction gives a deviation of the right size: with \(\rho=0.0084\) and the angles above, the two shifts reduce the separation by \(6.65\rho\Gamma=2.8\) meV, against the computed 2.7 meV. So close an agreement is partly accidental. The next term of the expansion, \(\tfrac16(\Omega^3/3)^3L^{(9)}\), adds \(1120\,\Omega^6z^{-6}\) to the bracket \(1-20\,\Omega^3z^{-3}\), and at \(\theta=95.3^\circ\) its modulus is already 0.46 of the first correction. At zero bias the first-order estimate gives 6.3 meV but the full result is 3.3 meV, so it no longer suffices. The agreement at \(-1\) V does not confirm the law: the separation has fallen and risen again, and the remainder bound there is 0.45.

At fixed zero bias, doubling \(\Gamma\) to 100 meV raises the separation from 42.8 to 90.8 meV and lowers the amplitude from \(1.191\times10^{-3}\) to \(0.148\times10^{-3}\), a factor of 8.0, as \(\Gamma^{-3}\) predicts.

The full amplitudes at 0 and 0.4 V extrapolate to zero at 0.712 V, 12 mV below the expected 0.724 V. A 0.2 V step gives \(0.333\times10^{-3}\) between 0.4 and 0.2 V and \(0.339\times10^{-3}\) between 0.2 and 0 V, nearly independent of dc bias.

## Standing of the model for a real contact

These inputs are meant as typical of lightly doped GaAs at room temperature, not as a fit to a sample. One serious omission is electron-hole attraction: the two-dimensional exciton binding estimate is 18 meV, or \(0.36\,\Gamma\). In an effective-mass model with this attraction, inversion symmetry still forbids a term linear in \(F\), and finite broadening permits a leading \(F^2\) term, but the derivative law no longer follows. The GaAs crystal itself has no inversion centre, so a linear term is allowed. For a field along [001] and normal incidence it has opposite signs for light polarised along [110] and \([1\bar10]\), and it cancels in the reflectance for unpolarised light or polarisation along [100]. In a one-dimensional model with the soft Coulomb attraction \(-1/\sqrt{x^2+1}\), in units where \(\Gamma=1\) and \(\mu=1/2\), the square law held within 0.0017 of the peak, while \(\Omega^3L'''/3\), with \(L\) the zero-field response including the attraction, missed by 0.55 of the peak. That model binds the pair by \(0.59\,\Gamma\) and is not a correction for GaAs. Part of its error is one of shape: the best rescaling and rotation of \(\Omega^3L'''/3\) still misses by 0.21 of the peak, and a fit of the form \(z^{-7/2}\) with free gap and broadening returns \(0.84\,\Gamma\). It does warn that an amplitude following \(F^2\) is no proof of the derivative law, so a \(\Gamma\) fitted with the pure derivative form may be biased.

The constant \(C\) is also approximate, because \(\varepsilon=\text{const}-A\ln z\) changes appreciably across this strong resonance. Letting \(C\) follow it raises the zero-bias separation by about 7% and lowers the amplitude by about 7%, so the separation shifts by about as much as the field correction itself.

The remaining estimates at zero bias are as follows. A longitudinal mass of size \(1\,m_e\) contributes about 3% relative to the transverse part of \(\Omega^3\), but it can alter the line shape more. If the gap followed such a parabola along the axis over energies well above \(\Gamma\), the exponent would be \(5/2\) instead of 3, and the leading-order separation would lie between 48 and 63 meV, depending on phase, instead of at 46 meV. The two-dimensional form is therefore an assumption about the band structure, to be checked against the measured line shape. A simple band model does not meet it: a local empirical pseudopotential without spin-orbit coupling gives a gap that peaks about 40% of the way to L and falls by 0.2 eV, or \(4\Gamma\), from there to L. At the peak its longitudinal mass is about \(-0.8\,m_e\), so the point is a saddle, and its transverse reduced mass is near \(0.08\,m_e\) rather than \(0.055\,m_e\). For a constant momentum matrix element, \(\varepsilon\) carries a factor \(1/E^2\), which changes by 3% over one \(\Gamma\). The spin-orbit partner 0.23 eV higher has a relative tail of 1%. The pair size, 3.7 nm, is a fifth of the 18 nm optical sampling depth, so the surface can alter the signal beyond the local-field treatment. Image-force lowering is 22 meV and matters when \(V_{bi}\) is converted to a barrier height. Tunnelling, degeneracy and breakdown are remote: the tunnelling energy is \(0.08\,kT\), the doping is 2% of the conduction-band density of states, and the field is 11% of a rough 400 kV/cm breakdown value.

Doping limits the method more sharply. At \(10^{17}\ \mathrm{cm^{-3}}\), with the other inputs fixed, \(F_s^2\) and \(\rho\) rise tenfold and the remainder bound reaches 1.9, so the low-field law is no longer assured. It does fail there: the full zero-bias separation is 60 meV, outside the 41 to 50 meV that the law allows for any phase. A flat-band reference also needs strong forward bias, where current and series resistance can spoil the assumed potential. The numerical output below lists the remaining biases and estimates.

## Calculated quantities

```
MODEL TESTS (Gamma = 1)
third-derivative law, relative error 1D/2D/3D: 0.0013 0.0008 0.0008
time integral against 2D lattice at Omega/Gamma=0.3, error: 0.0002
3D low field: amplitude ~ F^2.000, separation ~ F^-0.002
3D low field: amplitude ~ Gamma^-2.500, separation ~ Gamma^1.001
3D high field: separation ~ F^0.655
3D extremum separation, full and rule: 1.0252 1.0257 Gamma
3D modulus full width at half maximum: 1.723 Gamma
remainder at Omega/Gamma=0.15, actual and bound: 0.02195 0.02215
second-order coefficient 3D, 2D: 6.5625 10.0000
separation over all phases, n=2.5: 0.963 to 1.254 Gamma
separation over all phases, n=3.0: 0.828 to 1.000 Gamma
with attraction (1D): F^2 law error 0.0017, third-derivative error 0.548
EXAMPLE: GaAs E1 under a metal film (rough inputs)
E1 2.9 eV, Gamma 50 meV, transverse reduced mass 0.055 m_e, strength 5.0
doping 1.0e+16 cm^-3, V_bi 0.75 V, T 300 K, static permittivity 12.9
optical permittivity: GaAs (17+17j), metal (-1+6j); film 5.0 nm
kT/q 25.85 mV, depletion width at 0 V 321 nm
reflectance with film 0.497
C with film: 0.01439, phase -66.4 deg
C without film: 0.01747, phase -69.2 deg
depth weight at 0 V: 0.9836, phase -2.29 deg
columns: bias V | field kV/cm | Omega meV | Omega/Gamma | second-order bound
  then amplitude 1e-3 full, law | separation meV full, law
  0.4 | 30.2 | 10.16 | 0.203 | 0.084 | 0.522, 0.523 | 43.6, 46.3
  0.2 | 38.3 | 11.93 | 0.239 | 0.136 | 0.854, 0.851 | 42.7, 46.2
  0.0 | 45.1 | 13.29 | 0.266 | 0.188 | 1.191, 1.181 | 42.8, 46.1
 -0.5 | 58.6 | 15.83 | 0.317 | 0.317 | 2.035, 2.007 | 44.3, 46.0
 -1.0 | 69.5 | 17.74 | 0.355 | 0.447 | 2.861, 2.834 | 46.0, 46.0
0 V, Gamma 60 meV: amplitude 0.684e-3, separation 51.5 meV (law 55.4)
0 V, Gamma 100 meV: amplitude 0.148e-3, separation 90.8 meV (law 92.3)
zero-signal bias from 0 V and 0.4 V: 0.712 V; expected V_bi-kT/q 0.724 V
signal of a 0.2 V step, 0.4->0.2 V and 0.2->0 V: 0.333e-3, 0.339e-3
NEGLECTED EFFECTS (0 V)
2D exciton binding 18.0 meV, over Gamma 0.36
longitudinal mass (size 1.0 m_e): share of Omega^3 0.0275
change of 1/E^2 over one Gamma: 0.0345
spin-orbit partner 0.23 eV above: relative tail 0.0096
pair size 3.72 nm, optical sampling depth 18.1 nm
image-force lowering 22.4 meV
tunnelling energy E00 2.00 meV, over kT 0.077
doping over conduction-band density of states 0.0230
field over rough breakdown field of 400 kV/cm: 0.113
```
